# Intrinsic First-Order Etch Rate from Rotating-Disc Removal Data: test program

```python
# Result under test: for a first-order surface reaction on a rotating disc,
#   1/R = 1/R_k + B / sqrt(omega),   R_k = V_m k c_b / s,
# so the intercept at infinite speed gives the surface rate constant k.
# R: recession speed; omega: angular speed; V_m: molar volume of the solid;
# c_b: bulk etchant concentration; s: moles of etchant per mole of solid;
# D: diffusivity; nu: kinematic viscosity; k_m: mass-transfer coefficient.
# Example: copper in dilute acidic iron(III) sulfate, with a chosen k.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_bvp
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import gamma

# ---- similarity form of the flow, checked with arbitrary trial profiles
r, z, w, n, q = sp.symbols("r z w n q", positive=True)
F, G, H = q * sp.exp(-q), sp.exp(-2 * q), -q**2 * sp.exp(-q / 3)
zeta = z * sp.sqrt(w / n)
vr, vt = r * w * F.subs(q, zeta), r * w * G.subs(q, zeta)
vz = sp.sqrt(n * w) * H.subs(q, zeta)


def viscous(v):
    return n * (sp.diff(v, r, 2) + sp.diff(v, r) / r - v / r**2
                + sp.diff(v, z, 2))


radial = vr * sp.diff(vr, r) + vz * sp.diff(vr, z) - vt**2 / r - viscous(vr)
azimuthal = (vr * sp.diff(vt, r) + vz * sp.diff(vt, z) + vr * vt / r
             - viscous(vt))
continuity = sp.diff(r * vr, r) / r + sp.diff(vz, z)
reduced = [r * w**2 * (F**2 - G**2 + H * sp.diff(F, q) - sp.diff(F, q, 2)),
           r * w**2 * (2 * F * G + H * sp.diff(G, q) - sp.diff(G, q, 2)),
           w * (2 * F + sp.diff(H, q))]
point = {r: 1.3, z: 0.7, w: 2.1, n: 0.6}
for full, short in zip([radial, azimuthal, continuity], reduced):
    difference = (full - short.subs(q, zeta)).subs(point)
    assert abs(float(difference.evalf())) < 1e-10


# ---- numerical flow profile; unknowns are H, F, F', G, G'
def flow(length):
    def rhs(x, y):
        h, f, fp, g, gp = y
        return np.vstack([-2 * f, fp, f**2 - g**2 + h * fp,
                          gp, 2 * f * g + h * gp])

    def ends(a, b):
        return np.array([a[0], a[1], a[3] - 1, b[1], b[3]])

    x = length * np.linspace(0, 1, 400)**2
    e = np.exp(-x)
    guess = np.vstack([-0.9 * (1 - e * (1 + x)), 0.5 * x * e,
                       0.5 * (1 - x) * e, e, -e])
    result = solve_bvp(rhs, ends, x, guess, tol=1e-8, max_nodes=30000)
    assert result.success
    return result.sol


profile = flow(20.0)
a_flow = float(profile(0.0)[2])
a_shift = abs(a_flow - float(flow(15.0)(0.0)[2]))
assert a_shift < 1e-4


def layer_integral(schmidt):
    x = np.linspace(0, 8 * (3 / (a_flow * schmidt))**(1 / 3), 4001)
    exponent = schmidt * CubicSpline(x, profile(x)[0]).antiderivative()(x)
    return float(CubicSpline(x, np.exp(exponent)).integrate(0, x[-1]))


def layer_large_sc(schmidt):
    return gamma(4 / 3) * (3 / (a_flow * schmidt))**(1 / 3)


levich = (a_flow / 3)**(1 / 3) / gamma(4 / 3)
dev1, dev2 = [layer_integral(s) / layer_large_sc(s) - 1 for s in (1e5, 8e5)]
assert 0 < dev2 < dev1 < 0.01 and abs(dev1 / dev2 - 2) < 0.1

# ---- example parameters (SI)
T = 293.0
nu = 1.0e-6
D = 0.60e-9
c_b = 20.0
k_true = 60e-6
s = 2
lattice = 0.3615e-9
V_m = const.N_A * lattice**3 / 4
radius, etch_time, bath = 5e-3, 600.0, 200e-6
scatter = 0.015
rpm = np.array([250, 400, 700, 1200, 2000, 3000.0])
omega = 2 * np.pi * rpm / 60
x = omega**-0.5
NM_MIN = 60e9


def beta_of(diffusivity):
    return diffusivity / np.sqrt(nu) / layer_integral(nu / diffusivity)


beta = beta_of(D)
k_m = beta * np.sqrt(omega)


# ---- transport equation with reactive wall, by finite differences
def wall_flux(speed, k, stagnant=0.0, h=5e-8):
    scale = np.sqrt(nu / speed)
    grid = h * np.arange(int(round((stagnant + 1.2 * scale) / h)) + 1)
    height = np.maximum(grid - stagnant, 0) / scale
    v = np.sqrt(nu * speed) * profile(height)[0]
    drift = v * h / (2 * D)
    bands = np.zeros((3, grid.size))
    bands[0, 1] = 1
    bands[0, 2:] = (1 - drift)[1:-1]
    bands[1, 0] = -(1 + k * h / D)
    bands[1, 1:-1] = -2
    bands[1, -1] = 1
    bands[2, :-2] = (1 + drift)[1:-1]
    right = np.zeros(grid.size)
    right[-1] = c_b
    return k * solve_banded((1, 1), bands, right)[0]


flux = np.array([wall_flux(o, k_true) for o in omega])
flux_formula = c_b / (1 / k_true + 1 / k_m)
formula_error = np.max(np.abs(flux / flux_formula - 1))
assert formula_error < 1e-4
mesh_shift = abs(wall_flux(omega[-1], k_true, h=1e-7) / flux[-1] - 1)
assert mesh_shift < 1e-4
rate = V_m * flux / s * NM_MIN


# ---- straight-line fit; y is 1000/R with R in nm/min
def line(y, weight):
    s0, sx, sxx = [np.sum(weight * x**p, axis=-1) for p in (0, 1, 2)]
    sy, sxy = np.sum(weight * y, axis=-1), np.sum(weight * x * y, axis=-1)
    det = s0 * sxx - sx**2
    return ((sxx * sy - sx * sxy) / det, (s0 * sxy - sx * sy) / det,
            np.sqrt(sxx / det), (s0, sx, sxx, sy, sxy))


def k_from(intercept, conc=c_b):
    return s * (1000 / intercept / NM_MIN) / (V_m * conc)


def beta_from(slope):
    return s * (1000 / slope / NM_MIN) / (V_m * c_b)


def levich_D(b):
    return (b * nu**(1 / 6) / levich)**1.5


clean = 1000 / rate
A0, B0, _, _ = line(clean, clean**-2)
assert abs(k_from(A0) / k_true - 1) < 5e-4
D_levich_clean = levich_D(beta_from(B0))
D_full = brentq(lambda d: beta_of(d) - beta_from(B0), 3e-10, 1.2e-9)
assert abs(D_full / D - 1) < 1e-3
assert 0.01 < 1 - D_levich_clean / D < 0.08

# ---- simulated measurement and its evaluation
rng = np.random.default_rng(7)
measured = np.round(rate * (1 + scatter * rng.standard_normal(rpm.size)), 1)
y = 1000 / measured
A, B, root, sums = line(y, y**-2)
sigma_A = scatter * root
R_k = 1000 / A
k_fit = k_from(A)
sigma_k = k_fit * sigma_A / A
chi2 = np.sum(((y - A - B * x) / (scatter * y))**2)
assert abs(k_fit - k_true) < 3 * sigma_k

# ---- standard error against many simulated repeats
repeats = rate * (1 + scatter * rng.standard_normal((20000, rpm.size)))
yr = 1000 / repeats
spread = np.std(line(yr, yr**-2)[0])
spread_plain = np.std(line(yr, np.ones_like(yr))[0])
predicted = scatter * line(clean, clean**-2)[2]
assert abs(spread / predicted - 1) < 0.06
assert spread_plain > spread

# ---- stagnant layer of fixed thickness in front of the surface
film = 1e-6
y_film = 1000 / (V_m / s * NM_MIN
                 * np.array([wall_flux(o, k_true, film) for o in omega]))
k_film = k_from(line(y_film, y_film**-2)[0])
assert abs(k_film * (1 / k_true + film / D) - 1) < 2e-3


# ---- half-order reaction analysed as if it were first order
def half_order(conc):
    k_half = k_true * np.sqrt(c_b)
    j = np.array([k_half * np.sqrt(brentq(
        lambda c: k_half * np.sqrt(c) - m * (conc - c), 0, conc))
        for m in k_m])
    yh = 1000 / (V_m * j / s * NM_MIN)
    ah, bh, _, _ = line(yh, yh**-2)
    return k_from(ah, conc), np.max(np.abs((ah + bh * x) / yh - 1))


k_half1, misfit = half_order(c_b)
k_half2, _ = half_order(2 * c_b)
assert k_half1 > 1.05 * k_true and k_half2 < 0.85 * k_half1


def corrosion_rate(conc):
    potential = brentq(lambda e: 3 * np.exp(0.5 * e)
                       - 0.2 * conc * np.exp(-0.5 * e), -40, 40)
    return 3 * np.exp(0.5 * potential)


order = np.log(corrosion_rate(2 * c_b) / corrosion_rate(c_b)) / np.log(2)
assert abs(order - 0.5) < 1e-6

# ---- sizes of neglected effects
c_oxygen, D_oxygen = 0.25, 2.0e-9
oxygen_rate = (V_m * 2 * c_oxygen * beta_of(D_oxygen)
               * np.sqrt(omega[-1]) * NM_MIN)
E_act = 0.30
warm = np.exp(E_act * const.e / const.k * (1 / T - 1 / (T + 1))) - 1
used = (rate[-1] / NM_MIN * etch_time * np.pi * radius**2 / V_m * s
        / (bath * c_b))
recession = rate[-1] / NM_MIN / k_m[-1]
reynolds = radius**2 * omega[-1] / nu
settling = (D / k_m[0])**2 / D
assert reynolds < 1e5 and used < 0.02 and recession < 1e-3
assert settling < 0.01 * etch_time

print(f"flow constant a = {a_flow:.5f}; domain shift {a_shift:.1e}")
print(f"Levich constant = {levich:.4f}")
print(f"T = {T:.0f} K; nu = {nu:.2e} m2/s; D = {D:.2e} m2/s")
print(f"Schmidt number = {nu / D:.0f}")
print(f"c_b = {c_b:.1f} mol/m3; s = {s}; lattice = {lattice*1e9:.4f} nm")
print(f"V_m = {V_m:.4e} m3/mol")
print(f"hidden k = {k_true*1e6:.1f} um/s")
print(f"hidden R_k = {V_m*k_true*c_b/s*NM_MIN:.1f} nm/min")
print(f"relative scatter = {100*scatter:.1f} %")
print("rpm | omega rad/s | x s^0.5 | R nm/min | y 1e-3 min/nm | k_m um/s")
for row in zip(rpm, omega, x, measured, y, k_m * 1e6):
    print("%5.0f %8.2f %8.5f %7.1f %8.4f %7.2f" % row)
for name, value, unit in zip(
        ("S_0", "S_x", "S_xx", "S_y", "S_xy"), sums,
        ("(1e-3 min/nm)^-2", "s^0.5 (1e-3 min/nm)^-2",
         "s (1e-3 min/nm)^-2", "(1e-3 min/nm)^-1",
         "s^0.5 (1e-3 min/nm)^-1")):
    print(f"{name} = {value:.7f} {unit}")
print(f"Delta = {sums[0]*sums[2]-sums[1]**2:.4e} s (1e-3 min/nm)^-4")
print(f"intercept = {A:.4f} +- {sigma_A:.4f} 1e-3 min/nm")
print(f"slope = {B:.3f} 1e-3 min/nm s^-0.5")
print(f"chi squared = {chi2:.2f} for {rpm.size-2} degrees of freedom")
print(f"fitted R_k = {R_k:.1f} +- {R_k*sigma_A/A:.1f} nm/min")
print(f"fitted k = {k_fit*1e6:.1f} +- {sigma_k*1e6:.1f} um/s")
print(f"fitted k = {k_fit*100:.2e} cm/s")
print(f"fastest measured R / fitted R_k = {measured[-1]/R_k:.3f}")
print(f"D from fitted slope, Levich = {levich_D(beta_from(B)):.2e} m2/s")
print(f"D without scatter, Levich = {D_levich_clean:.3e} m2/s")
print(f"D without scatter, full integral = {D_full:.3e} m2/s")
print(f"k without scatter = {k_from(A0)*1e6:.3f} um/s")
print(f"largest formula error vs transport solution = {formula_error:.1e}")
print(f"flux shift on doubling mesh step = {mesh_shift:.1e}")
print(f"intercept spread: repeats {spread:.4f}, formula {predicted:.4f}"
      " 1e-3 min/nm")
print(f"intercept spread, unweighted = {spread_plain:.4f} 1e-3 min/nm")
print(f"k with {film*1e6:.0f} um stagnant layer = {k_film*1e6:.1f} um/s")
print(f"half order: apparent k at c_b = {k_half1*1e6:.1f} um/s")
print(f"half order: apparent k at 2 c_b = {k_half2*1e6:.1f} um/s")
print(f"half order: largest misfit of line = {100*misfit:.1f} %")
print(f"order from equal potential dependences = {order:.3f}")
print(f"oxygen: c = {c_oxygen:.2f} mol/m3, D = {D_oxygen:.1e} m2/s")
print(f"oxygen removal bound at top speed = {oxygen_rate:.1f} nm/min")
print(f"k change per +1 K at {E_act:.2f} eV = {100*warm:.1f} %")
print(f"radius {radius*1e3:.0f} mm, time {etch_time:.0f} s,"
      f" bath {bath*1e6:.0f} mL")
print(f"etchant used in run at top speed = {100*used:.2f} %")
print(f"recession speed / k_m at top speed = {recession:.1e}")
print(f"Reynolds number at top speed = {reynolds:.0f}")
print(f"layer settling time at lowest speed = {settling:.1f} s")
print("all tests passed")
```

Running it gives:

```
flow constant a = 0.51023; domain shift 2.2e-07
Levich constant = 0.6205
T = 293 K; nu = 1.00e-06 m2/s; D = 6.00e-10 m2/s
Schmidt number = 1667
c_b = 20.0 mol/m3; s = 2; lattice = 0.3615 nm
V_m = 7.1124e-06 m3/mol
hidden k = 60.0 um/s
hidden R_k = 256.0 nm/min
relative scatter = 1.5 %
rpm | omega rad/s | x s^0.5 | R nm/min | y 1e-3 min/nm | k_m um/s
  250    26.18  0.19544    68.7  14.5560   22.01
  400    41.89  0.15451    81.5  12.2699   27.84
  700    73.30  0.11680    97.0  10.3093   36.82
 1200   125.66  0.08921   112.6   8.8810   48.21
 2000   209.44  0.06910   129.5   7.7220   62.24
 3000   314.16  0.05642   141.1   7.0872   76.23
S_0 = 0.0701292 (1e-3 min/nm)^-2
S_x = 0.0064608 s^0.5 (1e-3 min/nm)^-2
S_xx = 0.0007115 s (1e-3 min/nm)^-2
S_y = 0.6304000 (1e-3 min/nm)^-1
S_xy = 0.0643024 s^0.5 (1e-3 min/nm)^-1
Delta = 8.1588e-06 s (1e-3 min/nm)^-4
intercept = 4.0590 +- 0.1401 1e-3 min/nm
slope = 53.514 1e-3 min/nm s^-0.5
chi squared = 0.36 for 4 degrees of freedom
fitted R_k = 246.4 +- 8.5 nm/min
fitted k = 57.7 +- 2.0 um/s
fitted k = 5.77e-03 cm/s
fastest measured R / fitted R_k = 0.573
D from fitted slope, Levich = 5.93e-10 m2/s
D without scatter, Levich = 5.772e-10 m2/s
D without scatter, full integral = 6.000e-10 m2/s
k without scatter = 60.000 um/s
largest formula error vs transport solution = 7.6e-07
flux shift on doubling mesh step = 2.3e-06
intercept spread: repeats 0.1383, formula 0.1390 1e-3 min/nm
intercept spread, unweighted = 0.1501 1e-3 min/nm
k with 1 um stagnant layer = 54.5 um/s
half order: apparent k at c_b = 73.5 um/s
half order: apparent k at 2 c_b = 47.8 um/s
half order: largest misfit of line = 1.3 %
order from equal potential dependences = 0.500
oxygen: c = 0.25 mol/m3, D = 2.0e-09 m2/s
oxygen removal bound at top speed = 35.8 nm/min
k change per +1 K at 0.30 eV = 4.1 %
radius 5 mm, time 600 s, bath 200 mL
etchant used in run at top speed = 0.79 %
recession speed / k_m at top speed = 3.1e-05
Reynolds number at top speed = 7854
layer settling time at lowest speed = 1.2 s
all tests passed
```
